# Hydrogen in LDA and LSD: splitting the energy error: verification in Python

```python
"""Hydrogen atom in LDA and in fully polarized LSD (Dirac exchange, VWN
correlation), in Hartree atomic units. Results under test:
  E(LDA) = -0.445671 and E(LSD) = -0.478671 hartree, exact energy -1/2;
  error = (Ex + U)[n0] + Ec[n0] + (E[n_sc] - E[n0]).
n0: exact density exp(-2r)/pi; n_sc: self-consistent density;
T: kinetic, V: nuclear attraction, U: Hartree energy;
Ex, Ec: approximate exchange and correlation energies;
u(r): radial function with n = u^2/(4 pi r^2) and integral of u^2 = 1.
"""
from types import SimpleNamespace
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from pyscf import dft, gto

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
# VWN fit parameters A, x0, b, c; key: False = unpolarized, True = polarized
VWN = {False: (0.0310907, -0.10498, 3.72744, 12.9352),
       True: (0.01554535, -0.32500, 7.06042, 18.0578)}


def exchange(n, polarized):
    """Exchange energy per electron and exchange potential."""
    e = -0.75 * (3 * n / np.pi) ** (1 / 3)
    if polarized:
        e = e * 2 ** (1 / 3)
    return e, 4 * e / 3


def correlation(n, polarized):
    """VWN correlation energy per electron and correlation potential."""
    A, x0, b, c = VWN[polarized]
    x = np.sqrt((3 / (4 * np.pi * n)) ** (1 / 3))
    X = x * x + b * x + c
    X0 = x0 * x0 + b * x0 + c
    Q = np.sqrt(4 * c - b * b)
    s = 2 * x + b
    at = np.arctan(Q / s)
    g = b * x0 / X0
    e = A * (np.log(x * x / X) + 2 * b / Q * at
             - g * (np.log((x - x0) ** 2 / X) + 2 * (b + 2 * x0) / Q * at))
    de = A * (2 / x - s / X - 4 * b / (Q * Q + s * s)
              - g * (2 / (x - x0) - s / X
                     - 4 * (b + 2 * x0) / (Q * Q + s * s)))
    return e, e - x * de / 6


def make_grid(N, R):
    """Chebyshev grid on [0, R], N even, with Clenshaw-Curtis weights."""
    j = np.arange(N + 1)
    theta = np.pi * j / N
    x = np.cos(theta)
    c = np.ones(N + 1)
    c[0] = c[-1] = 2
    c = c * (-1.0) ** j
    D = np.outer(c, 1 / c) / (x[:, None] - x[None, :] + np.eye(N + 1))
    D = D - np.diag(D.sum(axis=1))
    w = np.ones(N + 1)
    for k in range(1, N // 2):
        w -= 2 * np.cos(2 * k * theta) / (4 * k * k - 1)
    w -= np.cos(N * theta) / (N * N - 1)
    w *= 2 / N
    w[0] = w[-1] = 1 / (N * N - 1)
    D = D * 2 / R
    w = w * R / 2
    D2 = D @ D
    return SimpleNamespace(r=(R * (1 + x) / 2)[1:-1], D=D[:, 1:-1],
                           w_all=w, w=w[1:-1], D2=D2[1:-1, 1:-1],
                           edge=D2[1:-1, 0])


def density(g, u):
    return u * u / (4 * np.pi * g.r ** 2) + 1e-40


def hartree_potential(g, u):
    """Solve Y'' = -u^2/r with Y(0)=0, Y(R)=1; the potential is Y/r."""
    return np.linalg.solve(g.D2, -u * u / g.r - g.edge) / g.r


def lowest_state(g, v):
    values, vectors = np.linalg.eig(-0.5 * g.D2 + np.diag(v))
    k = np.argmin(values.real)
    u = vectors[:, k].real
    return values[k].real, u / np.sqrt(g.w @ (u * u))


def components(g, u, polarized, with_c=True):
    """All energy parts for a normalized radial function."""
    n, p = density(g, u), g.w * u * u
    ex, vx = exchange(n, polarized)
    ec, vc = correlation(n, polarized)
    q = SimpleNamespace()
    q.T = 0.5 * g.w_all @ (g.D @ u) ** 2
    q.V = -np.sum(p / g.r)
    q.U = 0.5 * p @ hartree_potential(g, u)
    q.X, q.C = p @ ex, p @ ec
    q.E = q.T + q.V + q.U + q.X + (q.C if with_c else 0.0)
    q.pot = p @ (vx + vc)
    q.virial = 2 * q.T + q.V + q.U + q.X + 3 * p @ (vc - ec)
    q.rmean = p @ g.r
    return q


def self_consistent(g, polarized, with_c=True):
    v, old = -1 / g.r, 0.0
    for _ in range(200):
        eps, u = lowest_state(g, v)
        if abs(eps - old) < 1e-9:
            q = components(g, u, polarized, with_c)
            q.eps = eps
            return q
        old = eps
        n = density(g, u)
        new = -1 / g.r + hartree_potential(g, u) + exchange(n, polarized)[1]
        if with_c:
            new = new + correlation(n, polarized)[1]
        v = 0.5 * v + 0.5 * new
    raise RuntimeError("no self-consistency")


def gaussian_energy(up_fraction):
    """Separate PySCF/libxc calculation in an even-tempered s basis."""
    basis = [[0, [0.03 * 2.2 ** k, 1.0]] for k in range(18)]
    mol = gto.M(atom="H 0 0 0", basis={"H": basis}, spin=1, verbose=0)
    mf = dft.UKS(mol)
    mf.xc = "lda,vwn"
    mf.grids.atom_grid = {"H": (150, 50)}
    mf.grids.prune = None
    mf.conv_tol = 1e-10

    def occupations(mo_energy=None, mo_coeff=None):
        occ = np.zeros(np.shape(mo_energy))
        occ[0, 0], occ[1, 0] = up_fraction, 1 - up_fraction
        return occ

    mf.get_occ = occupations
    c = eigh(mf.get_hcore(), mf.get_ovlp())[1][:, 0]
    dm = np.outer(c, c)
    energy = mf.kernel(dm0=np.array([up_fraction * dm,
                                     (1 - up_fraction) * dm]))
    assert mf.converged
    return energy


grid = make_grid(80, 35.0)
other_grid = make_grid(64, 30.0)
u_exact = 2 * grid.r * np.exp(-grid.r)

# The solver must reproduce the known Coulomb ground state.
eps_coulomb, u_coulomb = lowest_state(grid, -1 / grid.r)
assert abs(eps_coulomb + 0.5) < 1e-8
assert np.max(np.abs(np.abs(u_coulomb) - u_exact)) < 1e-7

# Functionals and their potentials against libxc.
n_test = np.logspace(-4, 1, 12)
for pol in (False, True):
    rho = np.array([n_test, 0 * n_test]) if pol else n_test
    e_ref, v_ref = dft.libxc.eval_xc("lda,vwn", rho, spin=int(pol),
                                     deriv=1)[:2]
    v_ref = np.asarray(v_ref[0])
    v_ref = v_ref.reshape(-1, 2)[:, 0] if pol else v_ref.ravel()
    ex, vx = exchange(n_test, pol)
    ec, vc = correlation(n_test, pol)
    assert np.max(np.abs(ex + ec - e_ref)) < 1e-7
    assert np.max(np.abs(vx + vc - v_ref)) < 1e-7

print(f"Hartree energy: {HARTREE_EV:.6f} eV")
for pol, label in ((False, "unpolarized"), (True, "polarized")):
    print(f"VWN {label} A (hartree), x0, b, c:", *VWN[pol])
rs0 = 0.75 ** (1 / 3)
print(f"r_s of exact density at nucleus: {rs0:.6f} bohr")
print("eps_c there, unpolarized and polarized: "
      f"{correlation(1 / np.pi, False)[0]:.6f} "
      f"{correlation(1 / np.pi, True)[0]:.6f} hartree")

store = {}
for name, pol, target in (("LDA", False, -0.445671),
                          ("LSD", True, -0.478671)):
    sc = self_consistent(grid, pol)
    xonly = self_consistent(grid, pol, with_c=False)
    n0 = components(grid, u_exact, pol)
    e_gauss = gaussian_energy(1.0 if pol else 0.5)

    # Stated energies, grid independence and a different numerical method.
    assert abs(sc.E - target) < 1e-6
    assert abs(sc.E - self_consistent(other_grid, pol).E) < 1e-7
    assert abs(sc.E - e_gauss) < 5e-6  # finite Gaussian basis

    # Energy from the eigenvalue, and stationarity under scaling.
    assert abs(sc.E - (sc.eps - sc.U + sc.X + sc.C - sc.pot)) < 1e-7
    assert abs(sc.virial) < 1e-7

    # Closed forms for the exact density.
    x_closed = -81 / 256 * (3 / np.pi ** 2) ** (1 / 3)
    x_closed *= 2 ** (1 / 3) if pol else 1
    assert abs(n0.U - 5 / 16) < 1e-8 and abs(n0.X - x_closed) < 1e-8
    assert abs(n0.T - 0.5) < 1e-8 and abs(n0.V + 1) < 1e-8

    # One-parameter trial densities, without and with correlation.
    def trial(z, with_c):
        u = 2 * z ** 1.5 * grid.r * np.exp(-z * grid.r)
        return components(grid, u, pol, with_c).E

    fits = [minimize_scalar(trial, bounds=(0.7, 1.2), args=(flag,),
                            method="bounded", options={"xatol": 1e-8})
            for flag in (False, True)]
    z_hand = 11 / 16 - x_closed
    e_hand = -z_hand ** 2 / 2
    assert abs(fits[0].fun - e_hand) < 1e-8
    assert abs(fits[0].x - z_hand) < 1e-5
    assert fits[0].fun > xonly.E and fits[1].fun > sc.E

    # Signs of the error parts and bounds on the effect of correlation.
    x_err0, x_err = n0.X + n0.U, sc.X + sc.U
    relax, density_cost = sc.E - n0.E, sc.T + sc.V + 0.5
    c_effect = sc.E - xonly.E
    assert x_err0 > 0 and x_err > 0 and n0.C < 0 and sc.C < 0
    assert relax < 0 and density_cost > 0
    assert sc.C < c_effect < xonly.C
    assert sc.rmean > n0.rmean
    store[name] = (sc.E, x_err0, n0.C, relax)

    print(f"{name} total energy: {sc.E:.6f} hartree = "
          f"{sc.E * HARTREE_EV:.4f} eV")
    print(f"{name} Gaussian-basis energy: {e_gauss:.6f} hartree")
    print(f"{name} eigenvalue: {sc.eps:.6f} hartree")
    print(f"{name} T, V, U: {sc.T:.6f} {sc.V:.6f} {sc.U:.6f} hartree")
    print(f"{name} Ex, Ec: {sc.X:.6f} {sc.C:.6f} hartree")
    print(f"{name} integral of n*v_xc: {sc.pot:.6f} hartree")
    print(f"{name} mean radius, exact: {sc.rmean:.5f} {n0.rmean:.5f} bohr")
    print(f"{name} total error: {sc.E + 0.5:.6f} hartree = "
          f"{(sc.E + 0.5) * HARTREE_EV:.4f} eV")
    print(f"{name} at n0: U, Ex: {n0.U:.6f} {n0.X:.6f} hartree")
    print(f"{name} at n0: total energy: {n0.E:.6f} hartree")
    print(f"{name} at n0: exchange error: {x_err0:.6f} hartree")
    print(f"{name} at n0: spurious correlation: {n0.C:.6f} hartree")
    print(f"{name} density relaxation: {relax:.6f} hartree")
    print(f"{name} at n0: -Ec/(exchange error): {-n0.C / x_err0:.4f}")
    print(f"{name} at n_sc: exchange error: {x_err:.6f} hartree")
    print(f"{name} at n_sc: density cost D: {density_cost:.6f} hartree")
    print(f"{name} exchange-only SCF energy: {xonly.E:.6f} hartree")
    print(f"{name} effect of switching on Ec: {c_effect:.6f} hartree")
    print(f"{name} Ec at exchange-only density: {xonly.C:.6f} hartree")
    print(f"{name} hand estimate zeta, E: {z_hand:.6f} {e_hand:.6f} hartree")
    print(f"{name} trial with Ec zeta, E: {fits[1].x:.5f} "
          f"{fits[1].fun:.6f} hartree")

change = np.array(store["LSD"]) - np.array(store["LDA"])
assert change[0] < 0 and change[1] < 0 and change[2] > 0
for label, value in zip(("total energy", "exchange error at n0",
                         "correlation at n0", "relaxation"), change):
    print(f"LSD minus LDA, {label}: {value:.6f} hartree")
print("ALL CHECKS PASSED")
```

Output:

```
Hartree energy: 27.211386 eV
VWN unpolarized A (hartree), x0, b, c: 0.0310907 -0.10498 3.72744 12.9352
VWN polarized A (hartree), x0, b, c: 0.01554535 -0.325 7.06042 18.0578
r_s of exact density at nucleus: 0.908560 bohr
eps_c there, unpolarized and polarized: -0.062279 -0.032666 hartree
LDA total energy: -0.445671 hartree = -12.1273 eV
LDA Gaussian-basis energy: -0.445670 hartree
LDA eigenvalue: -0.233471 hartree
LDA T, V, U: 0.425027 -0.920999 0.282827 hartree
LDA Ex, Ec: -0.193111 -0.039415 hartree
LDA integral of n*v_xc: -0.303153 hartree
LDA mean radius, exact: 1.67311 1.50000 bohr
LDA total error: 0.054329 hartree = 1.4784 eV
LDA at n0: U, Ex: 0.312500 -0.212742 hartree
LDA at n0: total energy: -0.441653 hartree
LDA at n0: exchange error: 0.099758 hartree
LDA at n0: spurious correlation: -0.041411 hartree
LDA density relaxation: -0.004018 hartree
LDA at n0: -Ec/(exchange error): 0.4151
LDA at n_sc: exchange error: 0.089716 hartree
LDA at n_sc: density cost D: 0.004028 hartree
LDA exchange-only SCF energy: -0.406534 hartree
LDA effect of switching on Ec: -0.039136 hartree
LDA Ec at exchange-only density: -0.038851 hartree
LDA hand estimate zeta, E: 0.900242 -0.405217 hartree
LDA trial with Ec zeta, E: 0.92078 -0.444841 hartree
LSD total energy: -0.478671 hartree = -13.0253 eV
LSD Gaussian-basis energy: -0.478671 hartree
LSD eigenvalue: -0.268975 hartree
LSD T, V, U: 0.466643 -0.965619 0.298377 hartree
LSD Ex, Ec: -0.256414 -0.021658 hartree
LSD integral of n*v_xc: -0.366753 hartree
LSD mean radius, exact: 1.58140 1.50000 bohr
LSD total error: 0.021329 hartree = 0.5804 eV
LSD at n0: U, Ex: 0.312500 -0.268037 hartree
LSD at n0: total energy: -0.477680 hartree
LSD at n0: exchange error: 0.044463 hartree
LSD at n0: spurious correlation: -0.022142 hartree
LSD density relaxation: -0.000991 hartree
LSD at n0: -Ec/(exchange error): 0.4980
LSD at n_sc: exchange error: 0.041963 hartree
LSD at n_sc: density cost D: 0.001024 hartree
LSD exchange-only SCF energy: -0.457079 hartree
LSD effect of switching on Ec: -0.021592 hartree
LSD Ec at exchange-only density: -0.021526 hartree
LSD hand estimate zeta, E: 0.955537 -0.456526 hartree
LSD trial with Ec zeta, E: 0.96556 -0.478277 hartree
LSD minus LDA, total energy: -0.033000 hartree
LSD minus LDA, exchange error at n0: -0.055296 hartree
LSD minus LDA, correlation at n0: 0.019269 hartree
LSD minus LDA, relaxation: 0.003026 hartree
ALL CHECKS PASSED
```
